# Esaki-Tsu drift velocity of a cosine miniband, derived two ways

## What fails without it

Take a superlattice of period 7.0 nm whose lowest miniband is 57.4 meV wide, and let its low-field electron mobility be 3143 cm²/Vs. Ohm's law extended to 18.8 kV/cm then gives a drift velocity of $3143\times18\,806\approx5.9\times10^7$ cm/s. In the cosine model of this miniband no state moves faster than $3.05\times10^7$ cm/s, so the extrapolated average exceeds every velocity it could be an average of. The linear law misses two facts: the band has a top, where the velocity returns to zero, and a strong field carries electrons towards it before they scatter. The relation derived here gives $3.5\times10^6$ cm/s at that field. It also shows that the velocity has already passed its maximum and is falling.

## The model and the statement

Let $k$ be the wave number along the superlattice axis $z$, $d$ the period and $\Delta$ the full width of the miniband:

$$E(k)=\frac{\Delta}{2}\,(1-\cos kd).$$

The energy of motion parallel to the layers simply adds to this. A uniform, static field of magnitude $F$ acts on electrons of charge $-e$, with $e>0$. The $z$ axis points along the force, so the force is $+eF$ and the drift velocity is positive.

With the phase $\theta=kd$, the group velocity is

$$v(\theta)=\frac1\hbar\frac{dE}{dk}=\frac{\Delta d}{2\hbar}\sin\theta .$$

The semiclassical equation of motion $\hbar\,dk/dt=eF$ gives

$$\frac{d\theta}{dt}=\omega,\qquad \omega=\frac{eFd}{\hbar}.$$

Here $\omega$ is the Bloch angular frequency; a full Bloch oscillation takes the time $2\pi/\omega$.

Scattering occurs at the constant rate $1/\tau$, whatever the state of the electron, and each event returns the electrons to the equilibrium distribution $f_0(\theta)$. This distribution is even in $\theta$, so its mean sine vanishes. Its mean cosine is called $C$:

$$\langle\sin\theta\rangle_0=0,\qquad \langle\cos\theta\rangle_0=C .$$

The result to be shown is

$$v_d=\frac{\Delta d}{2\hbar}\,C\,\frac{\omega\tau}{1+\omega^2\tau^2}. \tag{1}$$

For fixed $C>0$ its maximum over positive fields lies at $\omega\tau=1$. If every electron restarts at the band bottom, $C=1$, and (1) is the Esaki-Tsu formula in its simplest form. At finite temperature $C<1$.

## First derivation: following free flights

Look at an electron at some instant and ask how long ago it last scattered. Scattering occurred between $s$ and $s+ds$ ago with probability $ds/\tau$, and the electron has survived unscattered since then with probability $e^{-s/\tau}$. The density of flight ages is therefore

$$p(s)=\frac{1}{\tau}e^{-s/\tau},\qquad \int_0^\infty p(s)\,ds=1 .$$

An electron that started its flight at phase $\theta_0$ is now at $\theta_0+\omega s$. Averaging its velocity over starting phases requires

$$\langle\sin(\theta_0+\omega s)\rangle_0
=\langle\sin\theta_0\rangle_0\cos\omega s+\langle\cos\theta_0\rangle_0\sin\omega s
=C\sin\omega s .$$

The first term vanishes because $f_0$ is even. Averaging over ages gives

$$v_d=\frac{\Delta d}{2\hbar}\,C\,J,\qquad
J=\int_0^\infty \sin(\omega s)\,e^{-s/\tau}\frac{ds}{\tau}.$$

To evaluate $J$, substitute $u=s/\tau$ and write $x=\omega\tau$. Then $J$ is the imaginary part of

$$\int_0^\infty e^{-(1-ix)u}\,du=\frac{1}{1-ix}=\frac{1+ix}{1+x^2}.$$

The upper limit contributes nothing because $|e^{-(1-ix)u}|=e^{-u}\to0$. Hence $J=x/(1+x^2)$, which is (1).

The same integral can be written in terms of acceleration. For a start at $\theta_0=0$ the velocity is zero at $s=0$, and integration by parts gives

$$\int_0^\infty v(s)\,e^{-s/\tau}\frac{ds}{\tau}
=\Big[-v(s)e^{-s/\tau}\Big]_0^\infty+\int_0^\infty\frac{dv}{ds}e^{-s/\tau}ds .$$

The bracket vanishes at both ends. The drift velocity is thus the sum of all velocity increments, each weighted by the probability that the flight lasts long enough to receive it. Increments are positive while $\omega s<\pi/2$ and negative from there to $3\pi/2$. A stronger field brings the negative ones into the range of times that electrons survive.

## Second derivation: moments of the Boltzmann equation

Now let $f(\theta)$ be the distribution over one period of $\theta$, normalized to one. In a uniform steady state, drift in $\theta$ balances relaxation:

$$\omega\frac{df}{d\theta}=-\frac{f-f_0}{\tau}. \tag{2}$$

Multiply by $\sin\theta$ and integrate over the period. On the left, integration by parts leaves no boundary term, since $f\sin\theta$ is periodic:

$$\omega\int\sin\theta\,\frac{df}{d\theta}\,d\theta=-\omega\langle\cos\theta\rangle .$$

The right side is $-\langle\sin\theta\rangle/\tau$, because the equilibrium sine is zero. Therefore

$$\langle\sin\theta\rangle=x\,\langle\cos\theta\rangle. \tag{3}$$

Multiplying (2) by $\cos\theta$ instead gives $+\omega\langle\sin\theta\rangle$ on the left, since the derivative of the cosine brings a second minus sign. The right side is $-(\langle\cos\theta\rangle-C)/\tau$. Hence

$$\langle\cos\theta\rangle=C-x\,\langle\sin\theta\rangle. \tag{4}$$

Inserting (4) in (3) gives $\langle\sin\theta\rangle=xC-x^2\langle\sin\theta\rangle$, so

$$\langle\sin\theta\rangle=\frac{Cx}{1+x^2},\qquad
\langle\cos\theta\rangle=\frac{C}{1+x^2}. \tag{5}$$

Multiplying the first by $\Delta d/2\hbar$ reproduces (1). Two moments suffice because the velocity of a cosine band contains a single harmonic, and (2) does not couple it to others.

The second moment also supplies the energy. The mean miniband energy exceeds its equilibrium value by

$$W=\frac{\Delta}{2}\left(C-\frac{C}{1+x^2}\right)=\frac{\Delta}{2}\,C\,\frac{x^2}{1+x^2}.$$

Since $eF=\hbar\omega/d$, the work done by the field in a time $\tau$ is

$$eFv_d\tau=\frac{\hbar\omega\tau}{d}\,\frac{\Delta d}{2\hbar}\,\frac{Cx}{1+x^2}=W .$$

The power taken from the field equals the excess energy divided by $\tau$, as a steady state requires.

## The maximum

For $x>0$, subtract $x/(1+x^2)$ from one half:

$$\frac12-\frac{x}{1+x^2}=\frac{1+x^2-2x}{2(1+x^2)}=\frac{(1-x)^2}{2(1+x^2)}\ge0 .$$

Equality holds only at $x=1$. The maximum is therefore unique:

$$\omega\tau=1,\qquad F_p=\frac{\hbar}{ed\tau},\qquad v_p=\frac{C\Delta d}{4\hbar}. \tag{6}$$

The condition involves the angular frequency. An electron advances by one radian of Bloch phase in the mean time $\tau$, less than a sixth of a full oscillation. The fraction of flights that last a whole Bloch period at the peak is $e^{-2\pi}$, about 0.2%. Falling drift velocity thus does not require most electrons to complete Bloch oscillations.

The peak field depends on $d$ and $\tau$ but not on $\Delta$ or $C$. The peak velocity depends on $\Delta$, $d$ and $C$ but not on $\tau$.

## Limits and the thermal factor

For $x\ll1$, equation (1) becomes $v_d=\mu_0F$ with

$$\mu_0=\frac{\Delta d}{2\hbar}\,C\,\frac{ed\tau}{\hbar}=\frac{e\tau\,C\Delta d^2}{2\hbar^2}.$$

Near the band bottom $E\approx\Delta k^2d^2/4$. Equating this to $\hbar^2k^2/2m^*$ gives $m^*=2\hbar^2/(\Delta d^2)$, so $\mu_0=Ce\tau/m^*$. This is the Drude mobility reduced by $C$, because thermally excited electrons also occupy states of larger or negative effective mass.

For $x\gg1$,

$$v_d\to\frac{\Delta d\,C}{2\hbar\omega\tau}=\frac{C\Delta}{2eF\tau}.$$

The field now spreads electrons almost evenly over the band, at mean energy $\Delta/2$. Relaxation returns them to $(\Delta/2)(1-C)$, so the energy given up per time $\tau$ saturates at $C\Delta/2$. With fixed power, velocity must fall as $1/F$.

For non-degenerate electrons $f_0\propto e^{-E/k_BT}$. The parallel energy gives a factor independent of $\theta$, which cancels on normalization. With $a=\Delta/2k_BT$,

$$C=\frac{\int_{-\pi}^{\pi}\cos\theta\,e^{a\cos\theta}d\theta}{\int_{-\pi}^{\pi}e^{a\cos\theta}d\theta}=\frac{I_1(a)}{I_0(a)},$$

where $I_0$ and $I_1$ are modified Bessel functions. For a cold lattice $C\to1$. For $k_BT\gg\Delta$, expand $e^{a\cos\theta}\approx1+a\cos\theta$. The numerator becomes $\pi a$ and the denominator $2\pi$, so $C\approx a/2=\Delta/4k_BT$. A narrow miniband in a warm lattice then has $v_p\approx\Delta^2d/(16\hbar k_BT)$, quadratic in the width.

## What each derivation assumes

Both use semiclassical motion in one band, a uniform field and a rate $1/\tau$ independent of $k$. They differ in what they take as primary.

The flight argument assumes that each flight begins afresh, with a starting phase drawn from $f_0$ and independent of where the previous flight ended. The moment argument assumes only the averaged relaxation term in (2), and it needs no statement about individual histories. For the present scattering law they are equivalent. The flight picture implies

$$f(\theta)=\int_0^\infty f_0(\theta-\omega s)\,e^{-s/\tau}\frac{ds}{\tau}.$$

Since $\omega\,\partial f_0(\theta-\omega s)/\partial\theta=-\partial f_0(\theta-\omega s)/\partial s$, integration by parts in $s$ gives $\omega\,df/d\theta=f_0/\tau-f/\tau$, which is (2). No other periodic solution exists: the difference of two solutions would be proportional to $e^{-\theta/\omega\tau}$, which is not periodic unless it is zero.

The difference matters once scattering has memory. Suppose additional elastic events reverse $k$ at the rate $1/(2\tau_{el})$, without changing the energy. Each reversal changes the velocity by minus twice its value, so $\tau_{el}$ is the time in which these events alone would relax the mean velocity. The next flight then starts from a phase fixed by the last one, and the fresh-start assumption fails. The Boltzmann equation merely acquires the term $-[f(\theta)-f(-\theta)]/(2\tau_{el})$ on the right. Its sine moment is $-\langle\sin\theta\rangle/\tau_{el}$ and its cosine moment is zero. With $r=\tau/\tau_{el}$, equation (3) becomes $(1+r)\langle\sin\theta\rangle=x\langle\cos\theta\rangle$, while (4) is unchanged. Eliminating the cosine,

$$\langle\sin\theta\rangle=\frac{Cx}{1+r+x^2}
=\frac{C}{\sqrt{1+r}}\,\frac{y}{1+y^2},\qquad y=\frac{x}{\sqrt{1+r}} .$$

The maximum is at $y=1$, that is at $\omega\tau=\sqrt{1+r}$, and its height is divided by $\sqrt{1+r}$. The condition $\omega\tau=1$ therefore belongs to a single relaxation time.

## A worked case

Consider 4.0 nm wells and 3.0 nm barriers of height 0.25 eV, a uniform mass of $0.067\,m_e$, and $\tau=0.20$ ps. A plane-wave calculation for this potential gives $\Delta=57.40$ meV. This width is used in the cosine model.

At the peak $eF_pd=\hbar/\tau=3.291$ meV. Dividing by $ed$ with $d=7.0$ nm, and using 1 mV/nm = 10 kV/cm,

$$F_p=\frac{3.291\ \text{mV}}{7.0\ \text{nm}}=4.70\ \text{kV/cm}.$$

The largest group velocity is $\Delta d/2\hbar=3.052\times10^7$ cm/s. At 300 K, $k_BT=25.85$ meV and $C=0.484$, so

$$v_p=\tfrac12\times0.4841\times3.052\times10^7=7.39\times10^6\ \text{cm/s}.$$

Equation (2) was also solved numerically for these values on 360 equally spaced phases, without using (1). Its maximum lies at $\omega\tau=1.00005$ with $v_d=7.388\times10^6$ cm/s. The small excess over one comes from the central difference, which multiplies the derivative of the first harmonic by $\sin h/h\approx1-h^2/6$. With $h=2\pi/360$ this shifts the peak by $5\times10^{-5}$.

At half and at twice the peak field the velocity is the same, $5.91\times10^6$ cm/s, because $x/(1+x^2)$ is unchanged when $x$ is replaced by $1/x$. The mean miniband energy at the peak is $C\Delta/4=6.95$ meV above equilibrium. With $\Delta$ and $\tau$ held fixed, cooling to 77 K raises $C$ to 0.875 and $v_p$ to $1.34\times10^7$ cm/s, and leaves $F_p$ unchanged.

## Where the model gives way

**Band shape.** Using the calculated band instead of a cosine of equal width moves the peak to $\omega\tau=1.016$ and lowers its velocity by 11%, relative to the cosine result at 300 K. The cosine form is thus good for the position and only fair for the height.

**One band, semiclassical motion.** Level broadening $\hbar/\tau$ should be small compared with $\Delta$; here $\Delta\tau/\hbar=17$. The Bloch energy $eFd=x\hbar/\tau$ should also stay small compared with $\Delta$. It reaches $\Delta$ at $x\approx17$, about 82 kV/cm, and from there on semiclassical motion with field-independent scattering, including the $1/F$ tail, is no longer justified. The next miniband begins 148 meV above the top of the lowest, and all higher minibands together hold 0.016% of the electrons in equilibrium at 300 K. Solving the time-dependent Schrödinger equation over one Bloch period at $F_p$, from the band bottom, gives at most $1.3\times10^{-4}$ of the probability outside the lowest miniband. At 40 times this field, 18% is outside at the end of the period, and a one-band theory is no longer adequate.

**Statistics.** At an electron density of $10^{16}$ cm⁻³, Fermi-Dirac statistics lower $C$ by 0.4% at 300 K.

**Uniform field.** Differentiating (1) gives

$$\frac{dv_d}{dF}=\mu_0\frac{1-x^2}{(1+x^2)^2}.$$

With $u=x^2$, the derivative of $(1-u)/(1+u)^2$ is $(u-3)/(1+u)^3$. The slope is therefore lowest at $x=\sqrt3$, where it equals $-\mu_0/8$. An excess density $\delta n$ raises the field downstream, $\partial F/\partial z=e\,\delta n/\varepsilon$, where $\varepsilon$ is the permittivity. Neglecting diffusion, and assuming that the drift velocity follows the local field without delay, continuity then gives, for an observer moving with the drift,

$$\frac{d\,\delta n}{dt}=-\frac{en}{\varepsilon}\frac{dv_d}{dF}\,\delta n .$$

A negative slope makes the disturbance grow. For the density above and a relative permittivity of 13, this estimate gives a growth time of 1.8 ps at $x=\sqrt3$, against a transit time of 15.6 ps through 1.0 µm. Diffusion and the delay of the velocity both lengthen the growth time, and diffusion damps disturbances of short wavelength, but one with a wavelength of 1.0 µm still grows well within the transit time. In such a layer the field would not stay uniform, and the falling branch of (1) could not be read directly from a steady current-voltage curve.

**Heat.** At the peak, $enF_pv_p=5.6\times10^7$ W/cm³, or 5.6 kW/cm² from a 1.0 µm layer. Unless this heat is removed, or the field is applied in short pulses, the lattice warms and $C$ falls.

**Comparison with real superlattices.** The parameters lie in the rough regime of GaAs/AlGaAs superlattices, with periods of several nanometres, minibands of tens of meV and scattering times of order 0.1 ps. Measured peak drift velocities depend on miniband width and layer quality; many are of order $10^6$ cm/s, below the model's $7.4\times10^6$ cm/s. Real layers break the assumption of a single relaxation time, since interface roughness and impurities scatter elastically. With an assumed $\tau_{el}=0.10$ ps and all else fixed, $r=2$: the peak moves to $\omega\tau=1.73$, or 8.1 kV/cm, and drops to $4.3\times10^6$ cm/s. This is the largest shift of the peak field among the corrections sized here, but elastic scattering is not the only reason a real layer can fall below $7.4\times10^6$ cm/s. An AlGaAs barrier of 0.25 eV has a heavier mass, about $0.092\,m_e$. With it the same geometry gives $\Delta\approx39$ meV, and (6) gives $v_p\approx3.7\times10^6$ cm/s at 300 K with $F_p$ unchanged, a larger drop in height than the elastic one. The reversal model leaves out elastic events that exchange energy between the axial and parallel motion, which also occur in real layers. Their effect, transfer to other valleys and $k$-dependent scattering have not been sized. The numerical output below gives the values for the uniform-mass model.

## Calculated quantities

```
Well width: 4.0 nm; barrier width: 3.0 nm
Period d: 7.0 nm
Barrier height: 0.25 eV; mass: 0.067 m_e
Relaxation time tau: 0.20 ps
Temperatures: 300 K and 77 K
Miniband width Delta: 57.40 meV
Gap to second miniband: 148.0 meV
Thermal energy at 300 K: 25.85 meV
Thermal factor C at 300 K: 0.4841
Thermal factor C at 77 K: 0.8750
Velocity scale Delta d/(2 hbar): 3.052e+07 cm/s
Bloch energy e F d at peak: 3.291 meV
Peak field: 4.702 kV/cm
Bloch angular frequency at peak: 5.00 rad/ps
Bloch cyclic frequency at peak: 0.796 THz
Peak omega tau, Boltzmann solution: 1.00005
Peak velocity, Boltzmann solution: 7.3876e+06 cm/s
Peak velocity, formula, 300 K: 7.3880e+06 cm/s
Peak velocity, formula, 77 K: 1.3354e+07 cm/s
Peak velocity, cold restart C=1: 1.5262e+07 cm/s
Low-field mobility, 300 K: 3143 cm2/Vs
omega tau 0.25: field 1.175 kV/cm, velocity 3.477e+06 cm/s
omega tau 0.50: field 2.351 kV/cm, velocity 5.910e+06 cm/s
omega tau 1.00: field 4.702 kV/cm, velocity 7.388e+06 cm/s
omega tau 2.00: field 9.403 kV/cm, velocity 5.910e+06 cm/s
omega tau 4.00: field 18.806 kV/cm, velocity 3.477e+06 cm/s
Mean miniband energy gain at peak: 6.95 meV
Bloch oscillation full extent at peak: 122.1 nm
Delta divided by hbar/tau: 17.44
Actual band, peak omega tau: 1.0164
Actual band, peak velocity: 6.5633e+06 cm/s
Actual/cosine peak velocity change: -11.16 %
Assumed elastic time: 0.10 ps
With elastic reversal, peak omega tau: 1.7321
With elastic reversal, peak field: 8.144 kV/cm
With elastic reversal, peak velocity: 4.2652e+06 cm/s
Largest interband weight in one period: 1.34e-04
Final interband weight after one period: 8.68e-07
Final interband weight at 40 times the field: 0.182
Thermal share in higher minibands: 0.016 %
Electron density: 1.0e+16 cm^-3
Degeneracy change of C: -0.370 %
Relative permittivity: 13.0
Most negative slope / low-field mobility: -0.1250
Space-charge growth time at that slope: 1.83 ps
Transit time over 1.0 um there: 15.6 ps
Joule heat at peak: 5.57e+07 W/cm3
Heat flux from 1.0 um layer: 5.57e+03 W/cm2
```
